\section*{Thermal Runaway of a Leaky Dielectric at Fixed Voltage}

\section{Heating against cooling}

\noindent\textbf{Q.} I hold a leaky gate dielectric at constant voltage. It warms, conducts better and warms further, but it also loses more heat as it warms. Why should the two not settle at some temperature for every voltage?

\medskip
\noindent\textbf{A.} At low voltage they do settle. To see what changes, take the simplest film that has both effects. It has one uniform temperature $T$, heat capacity $C$ and thermal resistance $R$ to surroundings at $T_0$. Its contacts supply whatever current it can carry, nothing else drops voltage, and its conductance $G$ is ohmic and follows an Arrhenius law:
\begin{equation}
C\frac{dT}{dt}=V^2G(T)-\frac{T-T_0}{R},\qquad
G(T)=G_\infty e^{-E_a/kT}.
\label{balance}
\end{equation}
Here $E_a$ is the activation energy and $k$ is Boltzmann's constant, in eV/K when $E_a$ is in eV. The first term is Joule heating and the second is linear cooling. In a steady state they are equal,
\begin{equation}
V^2G(T)=\frac{T-T_0}{R}.
\label{steady}
\end{equation}

Now disturb a steady state by a small $\delta T$. Since $\ln G=\ln G_\infty-E_a/kT$, differentiation gives
\begin{equation}
\frac{G'(T)}{G(T)}=\frac{E_a}{kT^2}.
\label{slope}
\end{equation}
The heating therefore changes by $V^2G\,(E_a/kT^2)\,\delta T$ and the cooling by $\delta T/R$. Using (\ref{steady}) to replace $V^2G$,
\begin{equation}
C\frac{d\,\delta T}{dt}=-\frac{1-g}{R}\,\delta T,\qquad
g=\frac{E_a(T-T_0)}{kT^2}.
\label{gain}
\end{equation}
The number $g$ is a loop gain: the extra heating caused by a small temperature rise, divided by the extra cooling. For $g<1$ the disturbance decays. For $g>1$ it grows, even though heating and cooling balance at the starting point.

\section{The end of the cool branch}

\noindent\textbf{Q.} That tells me when a steady state is unstable. Why should it cease to exist?

\medskip
\noindent\textbf{A.} Turn the question round and ask which voltage would hold the film at a chosen $T$. Equation (\ref{steady}) gives
\begin{equation}
V^2(T)=\frac{T-T_0}{R\,G(T)}.
\label{curve}
\end{equation}
Take the logarithm, differentiate, and use (\ref{slope}):
\begin{equation}
\frac{d\ln V^2}{dT}=\frac{1}{T-T_0}-\frac{E_a}{kT^2}
=\frac{1-g}{T-T_0}.
\label{turn}
\end{equation}
Just above $T_0$ the first term dominates, so a hotter film needs a higher voltage. Where $g$ reaches 1 the curve turns over. Beyond that point a hotter film needs less voltage, because its conductance has grown by a larger factor than its temperature rise.

The peak of the curve is the critical voltage $V_c$. Just below it, two steady states lie on either side of the peak: a stable one with $g<1$ and an unstable one with $g>1$. As $V$ approaches $V_c$ they approach each other, and at $V_c$ they merge. Slightly above $V_c$, heating exceeds cooling throughout this range of temperature, so nothing stops the film from warming through it. The condition $g=1$ at the merger reads
\begin{equation}
T_c-T_0=\frac{kT_c^2}{E_a}.
\label{rule}
\end{equation}

\medskip
\noindent\textbf{Q.} Is there then no steady state at all above $V_c$?

\medskip
\noindent\textbf{A.} In this model there is still a very hot one. The Arrhenius conductance cannot exceed $G_\infty$, while linear cooling grows without limit, so cooling finally wins. Equation (\ref{rule}) shows this too. Written as $kT^2-E_aT+E_aT_0=0$, it has two roots,
\begin{equation}
T_\pm=\frac{E_a}{2k}\left[1\pm\sqrt{1-\frac{4kT_0}{E_a}}\right].
\label{roots}
\end{equation}
The curve $V(T)$ rises up to $T_-$, falls between the roots, and rises again above $T_+$. Thus $T_c=T_-$, while $T_+$ marks the lowest voltage of the hot branch. That branch usually lies where no film survives, so the loss that matters is that of the cool state.

The roots also give a condition. If $E_a<4kT_0$ they are not real, $V(T)$ rises everywhere, and the cool state changes smoothly into the hot one. At $E_a=4kT_0$ the two turning points coincide and the curve still has no peak. Runaway of this kind therefore needs $E_a>4kT_0$.

\section{The size of the temperature rise}

\noindent\textbf{Q.} Why is the rise so small compared with $T_0$, and how good is the estimate $kT_0^2/E_a$?

\medskip
\noindent\textbf{A.} By (\ref{slope}), $kT^2/E_a$ is the temperature change over which the conductance grows by roughly a factor $e$. Feedback becomes critical when self-heating has used up one such interval. A strongly activated conductance has a short interval.

For the correction, set $\epsilon=kT_0/E_a$ and $y=T_c/T_0$. Dividing (\ref{rule}) by $T_0$ gives $y=1+\epsilon y^2$. Insert $y=1+a_1\epsilon+a_2\epsilon^2+a_3\epsilon^3+\dots$ and use
\[
y^2=1+2a_1\epsilon+(a_1^2+2a_2)\epsilon^2+\dots
\]
Equal powers give $a_1=1$, $a_2=2a_1=2$ and $a_3=a_1^2+2a_2=5$. Hence
\begin{equation}
\frac{T_c-T_0}{T_0}=\epsilon+2\epsilon^2+5\epsilon^3+\dots
\label{series}
\end{equation}
The simple estimate is the first term, and it is low by a relative amount of about $2\epsilon$.

\medskip
\noindent\textbf{Q.} And the voltage itself?

\medskip
\noindent\textbf{A.} First find how much the conductance has grown. From the Arrhenius law and (\ref{rule}),
\begin{equation}
\ln\frac{G(T_c)}{G(T_0)}
=\frac{E_a}{k}\left(\frac1{T_0}-\frac1{T_c}\right)
=\frac{E_a(T_c-T_0)}{kT_0T_c}
=\frac{T_c}{T_0}.
\label{growth}
\end{equation}
Putting this into (\ref{curve}) gives
\begin{equation}
V_c^2=\frac{T_c-T_0}{R\,G(T_0)}\,e^{-T_c/T_0}.
\label{vc}
\end{equation}
For small $\epsilon$, $T_c-T_0\simeq\epsilon T_0(1+2\epsilon)$ and $e^{-T_c/T_0}\simeq e^{-1}(1-\epsilon)$. Their product contains $1+\epsilon$ to first order, and the square root halves the correction:
\begin{equation}
V_c\simeq\sqrt{\frac{kT_0^2}{e\,E_aR\,G(T_0)}}
\left(1+\frac{\epsilon}{2}\right).
\label{leading}
\end{equation}
In this formula $e$ is Euler's number.

\section{A leaky AlN capacitor}

\noindent\textbf{Q.} Can you put numbers on it?

\medskip
\noindent\textbf{A.} Take a large test capacitor with a leaky AlN film on silicon, using rough values: thickness $d=100$ nm, area $A=10$ mm$^2$, $T_0=400$ K, $E_a=0.60$ eV, conductivity $\sigma=5\times10^{-8}$ S/cm at 400 K, $R=50$ K/W and $C=0.02$ J/K. The conductivity and $E_a$ are effective values for fields near 2 MV/cm. In SI units,
\[
G(T_0)=\frac{\sigma A}{d}
=\frac{(5\times10^{-6})(10^{-5})}{10^{-7}}
=5\times10^{-4}\ \mathrm{S}.
\]
With $kT_0=0.0345$ eV, $\epsilon=0.057$. The threshold $4kT_0=0.138$ eV is well below $E_a$, so the cool state does have an end. The simple estimate of the rise is 23.0 K. Equation (\ref{roots}) gives $T_c=426.1$ K, a rise of 26.1 K. The conductance has then grown by $e^{1.065}=2.90$, and
\[
V_c=\sqrt{\frac{26.07}{50\times5\times10^{-4}\times2.901}}\ \mathrm{V}
=18.96\ \mathrm{V}.
\]
The leading estimate, without the factor $1+\epsilon/2$, is 18.39 V. At $V_c$ the field is 1.90 MV/cm, the current 27.5 mA and the power 0.521 W. Multiplying this power by 50 K/W returns the rise of 26.1 K.

Solving (\ref{steady}) numerically below $V_c$ shows how the margin disappears. At $0.50V_c$ the stable rise is 2.5 K with $g=0.11$; at $0.90V_c$ it is 12.2 K with $g=0.50$; at $0.98V_c$ it is 19.0 K with $g=0.75$. At this last voltage the unstable state lies at a rise of 34.9 K. A disturbance that heats the film past it starts a runaway although $V<V_c$.

The hot branch begins at $T_+=6537$ K and, by (\ref{vc}) with $T_+$ in place of $T_c$, at 0.14 V. At $1.02V_c$ its formal temperature is about $3\times10^8$ K. This number says that the model has no physical resting place above $V_c$.

\section{Hotter surroundings and time to failure}

\noindent\textbf{Q.} My test oven drifts by a kelvin. Does that matter?

\medskip
\noindent\textbf{A.} Keep the film and $R$ fixed and write
\[
\ln V_c^2=\ln(T_c-T_0)-\ln R-\ln G(T_c).
\]
A change of $T_0$ also shifts $T_c$, but $V(T)$ has its maximum there, so that shift contributes nothing to first order. The explicit $T_0$ remains:
\begin{equation}
\frac{d\ln V_c}{dT_0}=-\frac{1}{2(T_c-T_0)}.
\label{ambient}
\end{equation}
For the ohmic film of the example this is $-1.9\%$ per kelvin. Leakage that rises steeply with field makes $V_c$ less sensitive, as the last section shows.

Ageing acts in a similar way. With $E_a$, $T_0$ and $R$ fixed, (\ref{vc}) gives $V_c\propto G(T_0)^{-1/2}$. An ohmic film biased at 0.90 of its initial $V_c$ loses its cool state once stress has raised its leakage by the factor $1/0.90^2=1.23$. The model gives this limit, but not the time that the damage takes to reach it.

\medskip
\noindent\textbf{Q.} If I step the voltage just above $V_c$, does the film fail at once?

\medskip
\noindent\textbf{A.} No. It lingers near $T_c$, where heating barely exceeds cooling. Let $\Delta=T_c-T_0$, $x=T-T_c$, $\tau=RC$ and $V^2=V_c^2(1+s)$ with small $s>0$. At the merger $RV_c^2G(T_c)=\Delta$ and $G'/G=1/\Delta$. Differentiating (\ref{slope}) once more gives
\[
\frac{G''}{G}=\left(\frac{G'}{G}\right)^2-\frac{2E_a}{kT_c^3}
=\frac1{\Delta^2}-\frac{2}{\Delta T_c}.
\]
Multiply (\ref{balance}) by $R$ and expand the heating to second order in $x$:
\begin{align}
\tau\frac{dx}{dt}
&=\Delta(1+s)\left[1+\frac{x}{\Delta}+\frac{G''}{2G}x^2\right]-\Delta-x\notag\\
&\simeq s\Delta+\frac{b}{2\Delta}x^2,\qquad b=1-\frac{2\Delta}{T_c}.
\label{slow}
\end{align}
The constant and linear terms cancel, apart from $s\Delta$ and $sx$. The slow region has $x\sim\Delta\sqrt{s}$, so the terms kept are of order $s$, while $sx$ and the cubic term are of order $s^{3/2}$ and are dropped. Also $b>0$, because (\ref{roots}) gives $T_c<2T_0$. Most of the time is spent near $x=0$, so the limits may be taken to infinity. With $\int_{-\infty}^{\infty}dx/(p+qx^2)=\pi/\sqrt{pq}$,
\begin{equation}
t\simeq\pi\tau\sqrt{\frac{2}{s\,b}}.
\label{delay}
\end{equation}

In the example $\tau=1$ s. At $1.02V_c$, $s=1.02^2-1=0.0404$ and (\ref{delay}) gives 23.6 s. Numerical integration of (\ref{balance}) from $T_0$ to a rise of 200 K gives 20.4 s, so the small-$s$ law is about 16\% too long relative to the integration. At $1.10V_c$ the integration gives 7.4 s. A voltage ramp that is fast compared with this delay can pass $V_c$ before the runaway shows, and would then overestimate it.

\section{Where a real film departs from the model}

\noindent\textbf{Q.} Leakage in my films is not ohmic, and my package does not cool linearly. What is left of the rule?

\medskip
\noindent\textbf{A.} The method survives, and each change enters in a definite way.

Suppose first that the field lowers the activation energy to $E_a(V)$. The merger still requires heating and cooling to have equal slopes in $T$ at fixed $V$, so (\ref{rule}) holds with $E_a(V_c)$. Poole--Frenkel emission lowers the barrier by $\sqrt{q^3\mathcal E/\pi\varepsilon_0\varepsilon_r}$, where $q$ is the elementary charge, $\mathcal E$ the field and $\varepsilon_r$ the optical permittivity. For $\varepsilon_r=4.5$ this is 0.51 eV at 2 MV/cm, almost as large as $E_a$ itself. If the law is matched to the same conductivity and $E_a$ at 2 MV/cm and 400 K, numerical maximization of $V$ along the steady curve gives $V_c=19.8$ V and a rise of 25.9 K. The voltage moves by just 4\% because the match was made near the working field. A zero-field activation energy could not be used in this way.

Other results change much more, because a small change of voltage now also changes the conductance. With this Poole--Frenkel law, and voltages measured against its own $V_c$, the rise at $0.50V_c$ is 0.03 K instead of 2.5 K, and the time from $T_0$ to a rise of 200 K at $1.02V_c$ is 7.8 s instead of 20.4 s. The critical voltage falls by 0.44\% per kelvin of $T_0$ instead of 1.9\%, and a film biased at 0.90 of its initial $V_c$ keeps its cool state until its leakage has grown by a factor of 2.5 instead of 1.23.

If cooling instead grows as $(T-T_0)^n$, the first term of (\ref{turn}) becomes $n/(T-T_0)$, and the critical rise is $n\,kT_c^2/E_a$ at the new $T_c$. For $n=1.25$, with the same cooling as before at a rise of 25 K, the rise becomes 33.8 K and $V_c$ 19.4 V. The voltage moves by only 2\% because the two cooling laws were matched near the critical rise. A change in the strength of the cooling at fixed $n$ would do the opposite: it would move the voltage and leave the rise unchanged.

A series resistor $R_s$ makes the source voltage $V(1+R_sG)$. With $r=R_sG$, the new factor adds $2(E_a/kT^2)\,r/(1+r)$ to (\ref{turn}). Setting the sum to zero gives
\begin{equation}
T_c-T_0=\frac{kT_c^2}{E_a}\,\frac{1+r}{1-r},\qquad r<1 .
\end{equation}
For 10 $\Omega$, heated outside the film, the critical source voltage is 19.2 V and the rise 27.0 K. The resistor helps because it takes voltage from the film as the current grows. It also limits the runaway. With 10 $\Omega$ the hot state at 1.02 of the critical source voltage lies at a rise of about 264 K instead of an unphysical temperature. Above about 78 $\Omega$ the steady curve of this example has no peak at all.

\medskip
\noindent\textbf{Q.} Should I expect this failure in an actual gate stack?

\medskip
\noindent\textbf{A.} Not from these numbers alone. The example film carries about $3\times10^{-4}$ A/cm$^2$ at 300 K and 2 MV/cm, which is very leaky for an insulating film this thick, and it is far thicker and wider than the gate of a scaled transistor. Its critical field is 0.38 of a rough electrical breakdown field of 5 MV/cm, so in this case heat can act first. The temperature drop across the film, for 10 W/(m\,K), is below 0.001 K. Heat spreading from a disc of this area into thick silicon, for 100 W/(m\,K), costs less than 1 K. On a die only 0.3 to 0.5 mm thick and cooled from the back, the centre of the disc is roughly 0.5 to 1.3 K hotter than its edge. Both are small against the rise of 26 K, so a single temperature is reasonable up to the critical point if the film is uniform. Late in a runaway the power is far larger and this no longer holds, but at $1.02V_c$ the ohmic model spends only about 0.15 s of its 20.4 s above a rise of 100 K.

Real films have weak spots, and this is the assumption I would doubt first. A spot that carries most of the current has its own $R$, $G$ and $E_a$, and the values for the whole capacitor do not predict its critical voltage. In films a few nanometres thick, tunnelling can carry much of the leakage and depends weakly on temperature. A small effective $E_a$ measured on the cool film does not exclude runaway, however. If an activated path conducts in parallel with the tunnelling, it can take over as the film warms, and the effective $E_a$ then rises. If a single Arrhenius law with fixed $E_a$, together with linear cooling, holds over the whole temperature range, then $E_a<4kT_0$ does rule out a sudden loss of the cool state. Such a film can still overheat, but its steady temperature rises continuously with voltage, though perhaps steeply.

Numerical values quoted here were computed with a short program.
